# How a Displaced Semiconductor Plane Changes the Schottky Barrier: a numerical check

```python
"""Barrier change caused by moving one semiconductor plane near a metal.

Result under test:  dPhi_n = -e^2 Z_T u / (eps0 eps_inf A)
  Phi_n   conduction edge minus Fermi level (eV)
  u       displacement of the plane, positive away from the metal (nm)
  Z_T     transverse Born charge (units of e), eps_inf electronic constant
  A       area per atom in the plane (nm^2)
Test system: planes of charge on a line, tight-binding electrons (two spins),
self-consistent planar Hartree potential.  Species P has the high level and no
core charge, species Q the low level and core charge 2.  Metal planes: core 1.
All model energies are electron energies in eV, all lengths are in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit

COULOMB = sc.e / sc.epsilon_0 * 1e9          # e/eps0 in V nm
spacing, area = 0.14, 0.16                   # plane spacing, area per atom
hop0, half_gap, kT = 2.0, 1.5, 0.07          # hopping, half gap, smearing
K = COULOMB / area                           # e^2/(eps0 A), eV/nm
period = 2 * spacing


def hopping(distance):
    return hop0 * (spacing / distance) ** 2


def electron_response(V, hop, n_el):
    """Site occupations, fixed-number response, local density of states, mu."""
    H = np.diag(V) - np.diag(hop, 1) - np.diag(hop, -1)
    w, psi = np.linalg.eigh(H)
    mu = brentq(lambda m: 2 * expit((m - w) / kT).sum() - n_el,
                w[0] - 5, w[-1] + 5, xtol=1e-14, rtol=1e-15)
    f = expit((mu - w) / kT)
    slope = -f * (1 - f) / kT
    dw = w[:, None] - w[None, :]
    close = np.abs(dw) < 1e-6
    ratio = np.where(close, 0.5 * (slope[:, None] + slope[None, :]),
                     (f[:, None] - f[None, :]) / np.where(close, 1.0, dw))
    pair = (psi[:, :, None] * psi[:, None, :]).reshape(len(V), -1)
    chi = 2 * (pair * ratio.ravel()) @ pair.T
    uniform = chi.sum(axis=1)
    if abs(uniform.sum()) > 1e-9:
        chi = chi - np.outer(uniform, uniform) / uniform.sum()
    return 2 * (psi ** 2) @ f, chi, -uniform, mu


def self_consistent(z, core, bare, guess):
    """Newton solution of V = bare + Hartree(V) with zero field outside."""
    C = -0.5 * K * np.abs(z[:, None] - z[None, :])
    hop = hopping(np.diff(z))
    n_el = core.sum()
    V = guess.copy()
    n, chi, dos, mu = electron_response(V, hop, n_el)
    res = V - bare - C @ (n - core)
    for _ in range(60):
        if np.abs(res).max() < 1e-7:
            break
        step = np.linalg.solve(np.eye(len(z)) - C @ chi, -res)
        scale = 1.0
        while True:
            trial = V + scale * step
            n, chi, dos, mu = electron_response(trial, hop, n_el)
            new = trial - bare - C @ (n - core)
            if np.linalg.norm(new) < np.linalg.norm(res) or scale < 1e-3:
                break
            scale /= 2
        V, res = trial, new
    assert np.abs(res).max() < 1e-6, "self-consistency not reached"
    return V, mu, dos


# ---- periodic bulk: Born charge from the Berry phase at zero mean field ----
k_mid = (np.arange(4000) + 0.5) * 2 * np.pi / period / 4000
E_k = np.sqrt(half_gap**2 + (2 * hop0 * np.cos(k_mid * spacing))**2)
n_P = np.mean(1 - half_gap / E_k)            # electrons on a P plane
bare_P = half_gap - K * n_P * spacing / 2    # so that the final gap is 2*half_gap
bare_Q = -half_gap


def wannier_centre(u):
    """Centre of the filled band, Q at 0 and P at spacing+u, zero mean field."""
    x = spacing + u
    k = np.linspace(0, 2 * np.pi / period, 4001)
    h = -(hopping(x) * np.exp(-1j * k * x)
          + hopping(period - x) * np.exp(1j * k * (period - x)))

    def mismatch(D):
        occ = np.mean(1 - D / 2 / np.sqrt(D * D / 4 + np.abs(h[:-1])**2))
        return D - (bare_P - bare_Q) - K * occ * x * (period - x) / period

    D = brentq(mismatch, 1e-3, 30)
    E = np.sqrt(D * D / 4 + np.abs(h)**2)
    c = np.array([-h, D / 2 + E])
    c = c / np.sqrt((np.abs(c)**2).sum(axis=0))
    overlap = (c[:, :-1].conj() * c[:, 1:]).sum(axis=0)
    return -period / (2 * np.pi) * np.angle(overlap).sum()


du = 0.001
Z_P = -2 * (wannier_centre(du) - wannier_centre(-du)) / (2 * du)

# ---- slab of the insulator: dielectric constant and sublattice field ----
n_slab = 41
idx = np.arange(n_slab)
slab_P = idx % 2 == 1
slab_core = np.where(slab_P, 0.0, 2.0)
slab_bare = np.where(slab_P, bare_P, bare_Q)
slab_guess = np.where(slab_P, half_gap, -half_gap)


def slab_slope(field, shift_P):
    z = spacing * (idx - 20.0) + shift_P * slab_P
    V, _, _ = self_consistent(z, slab_core, slab_bare + field * z, slab_guess)
    return (V[28] - V[12]) / (z[28] - z[12])


applied = 0.05
eps_inf = 2 * applied / (slab_slope(applied, 0) - slab_slope(-applied, 0))
x_cv = hop0 * spacing * half_gap * np.sin(k_mid * spacing) / E_k**2
eps_band = 1 + K / period * 4 * np.mean(x_cv**2 / (2 * E_k))
assert abs(eps_inf / eps_band - 1) < 0.01
us = 0.0002
sub_slope = (slab_slope(0, us) - slab_slope(0, -us)) / (2 * us)
sub_pred = -K * Z_P / (eps_inf * period)
assert abs(sub_slope / sub_pred - 1) < 0.01

# ---- complete metal-semiconductor contact ----
n_metal, n_semi = 70, 48
site = np.arange(n_metal + n_semi)
semi = site >= n_metal
is_P = semi & ((site - n_metal) % 2 == 0)
is_Q = semi & ~is_P
core = np.where(is_Q, 2.0, np.where(is_P, 0.0, 1.0))
core[n_metal] = 0.5                          # interface choice, affects the starting barrier
bare = np.where(is_P, bare_P, np.where(is_Q, bare_Q, 0.0))
start = np.where(is_P, half_gap, np.where(is_Q, -half_gap, 0.0))
z0 = spacing * site
V_ref, mu_ref, dos_ref = self_consistent(z0, core, bare, start)
far_P, far_Q = n_metal + 34, n_metal + 35    # probes of the two band edges
phi_n, phi_p = V_ref[far_P] - mu_ref, mu_ref - V_ref[far_Q]
assert phi_n > 0.5 and phi_p > 0.5           # Fermi level well inside the gap
built_in = (V_ref[far_Q] - V_ref[far_Q - 6]) / (6 * spacing)
assert abs(built_in) < 0.01                  # flat bands beyond the contact


def barrier_slopes(moves, size):
    """d(Phi_n)/du and -d(Phi_p)/du for moves {plane: relative displacement}."""
    edges = []
    for sign in (1, -1):
        z = z0.copy()
        for plane, weight in moves.items():
            z[n_metal + plane] += sign * size * weight
        V, mu, _ = self_consistent(z, core, bare, V_ref)
        edges.append(np.array([V[far_P] - mu, V[far_Q] - mu]))
    return (edges[0] - edges[1]) / (2 * size)


predicted = -K * Z_P / eps_inf
deep_P = barrier_slopes({22: 1}, du)
deep_Q = barrier_slopes({23: 1}, du)
pair_move = barrier_slopes({22: 1, 23: -1}, du)
large = barrier_slopes({22: 1}, 0.005)
assert abs(deep_P[0] / predicted - 1) < 0.01
assert abs(deep_Q[0] / -predicted - 1) < 0.01
assert abs(pair_move[0] / (2 * predicted) - 1) < 0.01
assert abs(deep_P[1] / deep_P[0] - 1) < 0.01  # both band edges move together

profile = []
z_edge = z0[n_metal - 1]
for plane in (2, 6, 10, 14):
    actual = barrier_slopes({plane: 1}, du)[0] / predicted
    beyond = site > n_metal + plane
    x = K / eps_inf * np.sum(dos_ref[beyond] * (z0[beyond] - z_edge))
    profile.append((z0[n_metal + plane] - z_edge, actual, 1 / (1 + x)))
assert abs(profile[0][1] - 1) > abs(deep_P[0] / predicted - 1)

print("MODEL CONTACT")
print(f"plane spacing {spacing} nm, area per atom {area} nm^2")
print(f"hopping {hop0} eV, gap {2*half_gap} eV, smearing {kT} eV")
print(f"metal planes {n_metal}, semiconductor planes {n_semi}")
print(f"e^2/(eps0 A) = {K:.2f} eV/nm")
print(f"static charge of a P plane = {-n_P:.4f} e per atom")
print(f"Born charge Z_T of P (Berry phase) = {Z_P:.4f}")
print(f"eps_inf: slab {eps_inf:.4f}, band sum {eps_band:.4f}")
print(f"longitudinal charge Z_T/eps_inf = {Z_P/eps_inf:.4f}")
print(f"sublattice: energy slope per u, slab {sub_slope:.2f} eV/nm^2")
print(f"sublattice: energy slope per u, formula {sub_pred:.2f} eV/nm^2")
print(f"reference barriers: n {phi_n:.4f} eV, p {phi_p:.4f} eV")
print(f"residual slope in semiconductor {built_in:.1e} eV/nm")
print(f"dPhi_n/du formula, P plane = {predicted:.3f} eV/nm")
print(f"dPhi_n/du contact, P plane = {deep_P[0]:.3f} eV/nm")
print(f"valence edge slope, P plane = {deep_P[1]:.3f} eV/nm")
print(f"dPhi_n/du contact, Q plane = {deep_Q[0]:.3f} eV/nm")
print(f"P by +u and Q by -u together = {pair_move[0]:.3f} eV/nm")
print(f"P plane, finite u = 0.005 nm: {large[0]:.3f} eV/nm")
print("depth (nm), contact/formula, tail-state estimate:")
for depth, actual, estimate in profile:
    print(f"  {depth:.2f}  {actual:.4f}  {estimate:.4f}")

# ---- example in the regime of GaAs(001), rough typical parameters ----
a0, Z_Ga, eps_e, eps_s = 0.565, 2.1, 11.0, 13.0
u, phi0, doping, mass, T = 0.005, 0.80, 1e17, 0.067, 300.0
D_tail, decay, F_break = 4e14, 0.3, 0.4      # /(eV cm^2), nm, MV/cm
A_Ga = a0**2 / 2
bare_shift = -COULOMB * Z_Ga * u / A_Ga
shift = bare_shift / eps_e
kT_use = sc.k * T / sc.e
N = doping * 1e6
Nc = 2 * (mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5
xi = kT_use * np.log(Nc / N)                 # nondegenerate Ec-EF in the bulk


def max_field(phi):                          # V/m, depletion approximation
    return np.sqrt(2 * sc.e * N * (phi - xi) / (eps_s * sc.epsilon_0))


def image_lowering(F):                       # eV
    return np.sqrt(sc.e * F / (4 * np.pi * eps_e * sc.epsilon_0))


F0, F1 = max_field(phi0), max_field(phi0 + shift)
E00 = sc.hbar / 2 * np.sqrt(N / (mass * sc.m_e * eps_s * sc.epsilon_0))
print("GaAs(001)-LIKE EXAMPLE (rough parameters)")
print(f"a0 {a0} nm, Z_T(Ga) {Z_Ga}, eps_inf {eps_e}, eps_static {eps_s}")
print(f"u {u} nm, start barrier {phi0} eV, doping {doping:.0e} cm^-3")
print(f"mass {mass} m_e, T {T:.0f} K, area per Ga {A_Ga:.4f} nm^2")
print(f"barrier change = {shift:.4f} eV; new barrier {phi0+shift:.4f} eV")
print(f"sensitivity = {shift/u:.2f} eV/nm")
print(f"wrong: no screening {bare_shift:.3f} eV")
print(f"wrong: static constant {bare_shift/eps_s:.4f} eV")
print(f"thermionic current factor = {np.exp(-shift/kT_use):.1f}")
print(f"tail states {D_tail:.0e} /(eV cm^2), decay length {decay} nm")
for d in (1.0, 2.0):
    x = COULOMB * D_tail * 1e-14 * np.exp(-d / decay) * (d + decay) / eps_e
    print(f"  depth {d} nm: x = {x:.4f}, step factor {1/(1+x):.4f}")
print(f"maximum field {F0*1e-8:.4f} MV/cm (breakdown about {F_break})")
print(f"field change x 2 nm = {(F1-F0)*2e-9*1e3:.2f} mV")
print(f"image lowering {image_lowering(F0)*1e3:.1f} meV, "
      f"its change {(image_lowering(F1)-image_lowering(F0))*1e3:.2f} meV")
print(f"tunnelling energy E00 {E00*1e3:.2f} meV, kT {kT_use*1e3:.2f} meV")
print(f"degeneracy: doping/Nc = {N/Nc:.3f}, Ec-EF in bulk {xi:.4f} eV")
print("checks complete")
```

It prints:

```
MODEL CONTACT
plane spacing 0.14 nm, area per atom 0.16 nm^2
hopping 2.0 eV, gap 3.0 eV, smearing 0.07 eV
metal planes 70, semiconductor planes 48
e^2/(eps0 A) = 113.09 eV/nm
static charge of a P plane = -0.4456 e per atom
Born charge Z_T of P (Berry phase) = 2.5168
eps_inf: slab 3.8744, band sum 3.8745
longitudinal charge Z_T/eps_inf = 0.6496
sublattice: energy slope per u, slab -262.59 eV/nm^2
sublattice: energy slope per u, formula -262.37 eV/nm^2
reference barriers: n 1.2364 eV, p 1.7636 eV
residual slope in semiconductor 3.2e-07 eV/nm
dPhi_n/du formula, P plane = -73.464 eV/nm
dPhi_n/du contact, P plane = -73.520 eV/nm
valence edge slope, P plane = -73.520 eV/nm
dPhi_n/du contact, Q plane = 73.520 eV/nm
P by +u and Q by -u together = -147.019 eV/nm
P plane, finite u = 0.005 nm: -73.406 eV/nm
depth (nm), contact/formula, tail-state estimate:
  0.42  0.7797  0.4768
  0.98  0.9807  0.9002
  1.54  0.9992  0.9910
  2.10  1.0006  0.9993
GaAs(001)-LIKE EXAMPLE (rough parameters)
a0 0.565 nm, Z_T(Ga) 2.1, eps_inf 11.0, eps_static 13.0
u 0.005 nm, start barrier 0.8 eV, doping 1e+17 cm^-3
mass 0.067 m_e, T 300 K, area per Ga 0.1596 nm^2
barrier change = -0.1082 eV; new barrier 0.6918 eV
sensitivity = -21.64 eV/nm
wrong: no screening -1.190 eV
wrong: static constant -0.0916 eV
thermionic current factor = 65.8
tail states 4e+14 /(eV cm^2), decay length 0.3 nm
  depth 1.0 nm: x = 0.3052, step factor 0.7662
  depth 2.0 nm: x = 0.0193, step factor 0.9811
maximum field 0.1456 MV/cm (breakdown about 0.4)
field change x 2 nm = -2.15 mV
image lowering 43.7 meV, its change -1.64 meV
tunnelling energy E00 6.29 meV, kT 25.85 meV
degeneracy: doping/Nc = 0.230, Ec-EF in bulk 0.0380 eV
checks complete
```
